# Fringing capacitance of two thin discs from Kirchhoff's formula

## Problem

Two coaxial metal discs of radius $a$ and negligible thickness face each other at a separation $d\ll a$. They are held at $+V/2$ (upper) and $-V/2$ (lower). A homogeneous dielectric of permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ fills all space, outside the gap as well as inside it, and no other conductor is near. SI units are used.

**(a)** Derive Kirchhoff's thin-disc formula, to leading order in the fringing:

$$C\simeq\varepsilon\left\{\frac{\pi a^2}{d}+a\left[\ln\frac{16\pi a}{d}-1\right]\right\}.$$

**(b)** Use it to show that fringing adds about 4.3 percent to the ideal capacitance when $a=50$ µm and $d=1$ µm.

**(c)** The dielectric is silicon dioxide, with $\varepsilon_r=3.9$ (a rough typical value). What permittivity would be inferred from the measured capacitance if fringing were ignored?

## Hints

1. Treat the outer face of the upper disc away from its rim, and a strip of width $\delta$ along the rim, separately. Choose $d\ll\delta\ll a$.
2. Seen from far above, the pair looks like a plane at potential $V/2$ for $r<a$ and at zero for $r>a$.
3. Within the strip the rim is nearly straight, so the problem is two-dimensional and a conformal map solves it.
4. The width $\delta$ is arbitrary, so it must cancel from the total charge.

## Solution

### (a) The outer face away from the rim

By antisymmetry the midplane $z=0$ is at zero potential outside the discs. Neglecting the small height $d/2$ of the upper disc, we need the potential in $z>0$ with boundary value $\phi_0=V/2$ for $r<a$ and $0$ for $r>a$. It is

$$\phi(\mathbf r,z)=\frac{z}{2\pi}\int\frac{\phi_0(\mathbf r')\,dA'}{(|\mathbf r-\mathbf r'|^2+z^2)^{3/2}} .$$

This satisfies Laplace's equation because the kernel is a dipole potential. It has the right boundary values because the kernel integrates to one over the plane and narrows to a point as $z\to0$.

If the whole plane were at $V/2$, $\phi$ would equal $V/2$ everywhere. Above the disc, the deficit $V/2-\phi$ therefore comes from the region $r'>a$. Dividing it by $z$ and letting $z\to0$ gives the upward field at the disc:

$$E_z(r)=\frac{V}{4\pi}\int_{r'>a}\frac{dA'}{R^3}
=\frac{V}{4\pi}\int_0^{2\pi}\!d\theta\int_{\rho(\theta)}^\infty\frac{dR}{R^2}
=\frac{V}{4\pi}\int_0^{2\pi}\frac{d\theta}{\rho(\theta)} .$$

Here $R$ and $\theta$ are polar coordinates about the field point, and $\rho(\theta)$ is the distance from it to the rim. From $r^2+2r\rho\cos\theta+\rho^2=a^2$,

$$\rho=\sqrt{a^2-r^2\sin^2\theta}-r\cos\theta,\qquad
\frac1\rho=\frac{\sqrt{a^2-r^2\sin^2\theta}+r\cos\theta}{a^2-r^2}.$$

The cosine term integrates to zero. The root gives $4aE(m)$, where $m=r^2/a^2$ and $E(m)=\int_0^{\pi/2}\sqrt{1-m\sin^2\theta}\,d\theta$. The charge density is thus

$$\sigma_{\rm out}=\varepsilon E_z=\frac{\varepsilon Va\,E(m)}{\pi(a^2-r^2)} .$$

Now integrate it up to $r=a-\delta$. With $2\pi r\,dr=\pi a^2dm$ and $a^2-r^2=a^2(1-m)$,

$$Q_{\rm out}=\varepsilon Va\int_0^{m_\delta}\frac{E(m)}{1-m}\,dm,\qquad 1-m_\delta\simeq\frac{2\delta}{a}.$$

Since $E(1)=1$, write $E=1+(E-1)$. The first part gives $\ln(a/2\delta)$. The second converges, so its upper limit may be moved to 1:

$$I=\int_0^1\frac{E(m)-1}{1-m}\,dm
=\int_0^{\pi/2}\!d\theta\int_0^1\frac{\sqrt{1-m\sin^2\theta}-\cos\theta}{1-m}\,dm ,$$

where $1=\int_0^{\pi/2}\cos\theta\,d\theta$ was used. For fixed $\theta$ put $c=\cos\theta$ and $w=\sqrt{1-m\sin^2\theta}$. Then $1-m=(w^2-c^2)/\sin^2\theta$ and $dm=-2w\,dw/\sin^2\theta$, so the inner integral is

$$\int_c^1\frac{2w\,dw}{w+c}=2(1-c)-2c\ln\frac{1+c}{2c}.$$

Three integrals over $0<\theta<\pi/2$ remain:

- $\int2(1-\cos\theta)\,d\theta=\pi-2$.
- $\int\cos\theta\ln(1+\cos\theta)\,d\theta=\int\frac{\sin^2\theta}{1+\cos\theta}\,d\theta=\int(1-\cos\theta)\,d\theta=\frac\pi2-1$, by parts with vanishing end terms.
- $\int\cos\theta\ln\cos\theta\,d\theta=\frac12\int_0^1\ln(1-x^2)\,dx=\ln2-1$, with $x=\sin\theta$.

Hence

$$I=\pi-2-2\left[\left(\tfrac\pi2-1\right)-\ln2-(\ln2-1)\right]=4\ln2-2,$$

and, because $4\ln2=\ln16$,

$$Q_{\rm out}=\varepsilon Va\left[\ln\frac{a}{2\delta}+\ln16-2\right]=\varepsilon Va\left[\ln\frac{8a}{\delta}-2\right].$$

### (a) The rim strip

Let $x$ point outward across the rim, with the rim at $x=0$. Maxwell's map is

$$x+iz=\frac{d}{2\pi}\left(1+W+e^W\right),\qquad W=u+iv,\qquad \phi=\frac{V}{2\pi}v .$$

The potential is harmonic because $v$ is the imaginary part of an analytic function. On $v=\pi$ we have $z=d/2$ and $x=(d/2\pi)(1+u-e^u)$, which is never positive and reaches zero at $u=0$. This line is the upper plate, at $\phi=V/2$. The line $v=-\pi$ is the lower plate.

For $u\to-\infty$ the exponential vanishes and $\phi=Vz/d$, the uniform field of the gap. Negative $u$ thus describes the inner face and positive $u$ the outer face. By the Cauchy–Riemann relations the normal derivative of $v$ has the magnitude of the tangential derivative of $u$. The charge per unit rim length between two points of the plate is therefore $(\varepsilon V/2\pi)|\Delta u|$.

The distance from the rim is $s=(d/2\pi)(e^u-1-u)$. Set $s=\delta\gg d$:

- On the inner face, $|u|\simeq2\pi\delta/d+1$, and the charge per length is $\varepsilon V\left(\dfrac\delta d+\dfrac1{2\pi}\right)$.
- On the outer face, $e^u\simeq2\pi\delta/d$, and the charge per length is $\dfrac{\varepsilon V}{2\pi}\ln\dfrac{2\pi\delta}{d}$.

### (a) Adding the pieces

The term $\delta/d$ continues the uniform density $\varepsilon V/d$, which over the whole inner face gives $\varepsilon V\pi a^2/d$. The other strip terms are multiplied by the circumference $2\pi a$; the curvature of the rim is neglected at this order. Then

$$\frac{Q}{\varepsilon V}=\frac{\pi a^2}{d}+a+a\ln\frac{2\pi\delta}{d}+a\left[\ln\frac{8a}{\delta}-2\right]
=\frac{\pi a^2}{d}+a\left[\ln\frac{16\pi a}{d}-1\right].$$

The width $\delta$ has cancelled, and $C=Q/V$ is Kirchhoff's formula. The inner faces supply $\varepsilon a$ of the excess, and the outer faces supply $\varepsilon a[\ln(16\pi a/d)-2]$.

### (b) The size of the fringing

Divide the excess by the ideal value $C_0=\varepsilon\pi a^2/d$:

$$F=\frac{C}{C_0}-1=\frac{d}{\pi a}\left[\ln\frac{16\pi a}{d}-1\right].$$

The permittivity has dropped out. For $a/d=50$, $d/(\pi a)=0.0063662$ and $\ln(2513.27)=7.8293$, so

$$F=0.0063662\times6.8293=0.0435 .$$

This is 4.35 percent of $C_0$, the stated "about 4.3 percent". The inner faces contribute 0.64 percent and the outer faces 3.71 percent, so most of the extra charge sits on the sides of the plates that face away from the gap.

The formula omits higher terms in $d/a$. A direct solution of Coulomb's law, with each disc cut into 400 uniformly charged rings and the potential imposed at the middle of each, gives 4.41 percent. Kirchhoff's formula is thus low by 0.06 percent of $C_0$. Love's integral equation, used here as a numerical check and not derived, also gives 4.41 percent:

$$f(x)-\frac1\pi\int_{-1}^{1}\frac{\kappa f(t)\,dt}{\kappa^2+(x-t)^2}=1,\qquad C=2\varepsilon a\int_{-1}^1f\,dx,\qquad \kappa=\frac da .$$

Its difference from Kirchhoff's formula is 0.20, 0.060 and 0.018 percent of $C_0$ at $d/a=0.04$, $0.02$ and $0.01$. Each halving of $d/a$ reduces it by a factor of about 3.3, somewhat less than the factor 4 of a purely quadratic term.

At wide separation the formula fails. Already at $d=a$ it gives $C/C_0=1.93$ against the true 2.32. Its bracket vanishes at $d=16\pi a/e\approx18.5a$ and is negative beyond, although $C$ cannot fall below $C_0$ (shown in Variation 1).

### (c) The inferred permittivity

The ideal capacitance is $C_0=3.9\,\varepsilon_0\pi a^2/d=271.2$ fF. Fringing adds $0.0435\times271.2=11.8$ fF, for a total of 283.0 fF. Dividing this total by $\varepsilon_0\pi a^2/d$ gives

$$\varepsilon_r^{\rm inferred}=3.9\times1.0435=4.07 .$$

This holds for $C=Q/V$ with the plates floating or driven at $\pm V/2$. Other connections read a different quantity, because part of the fringing flux then ends on distant grounded surroundings. Numerically, a guarded three-terminal measurement of the plate-to-plate capacitance has an excess of 3.1 percent and gives 4.02, while a measurement with one plate grounded has 5.7 percent and gives 4.12.

**Comparison with a real structure.** The model describes a capacitor embedded in oxide that extends beyond the discs by much more than their radius, with no other conductor in that region. Oxide on a chip is usually only some micrometres thick, so for discs this wide the surroundings matter. For example, a grounded plane at a distance $h=10$ µm beyond each disc would put a charge $\varepsilon\pi a^2V/(2h)$ on each outer face if the field there were uniform. That is $d/(2h)=5$ percent of the ideal charge, already more than the whole fringing correction found here. Charge crowding at the rim adds to it: a numerical solution with both planes present gives a total excess of about 7.7 percent of $C_0$, against 4.4 percent without them. These figures are for the symmetric drive; a guarded measurement, which leaves out the charge drawn by the grounded planes, would show an excess of only about 1.6 percent. With a dielectric of some tens of nanometres instead of 1 µm, $F$ would be much smaller at the same radius. Real plates also have thickness. For square-edged metal of thickness $t$, with $d$ fixed, the bracket in Kirchhoff's formula gains $\ln(1+t/d)+(t/d)\ln(1+d/t)$. This expression is quoted here, and numerical integration of the corresponding rim map agrees with it. For $t=0.2$ µm it equals 0.541 and adds about 0.34 percent of $C_0$ at leading order in $d/a$; a numerical solution for discs of this thickness gives 0.37 percent. A radius error of 0.1 µm changes $C_0$ by 0.40 percent, so the plate size must be known well before the fringing correction is worth refining. Field penetration into the metal, estimated by Thomas–Fermi screening with a rough electron density for aluminium, changes $C$ by about 0.04 percent; this simple model is trusted only for the size of the effect, not for its sign. A test bias of 1 V produces 0.01 MV/cm in the uniform part of the gap, far below the rough breakdown field of 10 MV/cm; the field is larger close to the rim. Leads and a nearby substrate are not included.

## Variation 1: air outside the film

*The discs lie on the two faces of a wide oxide film of thickness $d$, with air beyond. How large is the fringing?*

The true potential minimises $\int\varepsilon|\nabla\phi|^2\,d^3r$ for fixed plate potentials, and the minimum is $CV^2$. Replacing oxide by air lowers the integral for every trial potential, so $C$ cannot exceed its homogeneous value.

For a lower bound, split the permittivity into $\varepsilon_0$ everywhere plus $(\varepsilon_r-1)\varepsilon_0$ in the film. The first part contributes at least the energy integral of the same discs in air, $\varepsilon_0(\pi a^2/d)(1+F)V^2$. Of the second part keep only the cylinder between the discs. On each vertical line there, $\int(\partial_z\phi)^2dz\ge V^2/d$ by the Cauchy–Schwarz inequality, which gives at least $(\varepsilon_r-1)\varepsilon_0(\pi a^2/d)V^2$. Adding the two and dividing by $\varepsilon_r\varepsilon_0(\pi a^2/d)V^2$,

$$\frac{F}{\varepsilon_r}\le F_{\rm film}\le F .$$

The same line-by-line inequality, applied to a homogeneous medium, proves $C\ge C_0$.

With the accurate $F=4.41$ percent, the bounds are 1.13 and 4.41 percent. Love's equation, extended by the repeated images in the film faces, gives $F_{\rm film}=1.85$ percent. The 4.3 percent correction would be more than twice too large here.

## Variation 2: a dot above a ground plane

*A single disc at potential $V$ lies a distance $d$ above a wide grounded plane, in a homogeneous dielectric. What is the fringing fraction now?*

The plane acts as a mirror. The disc and its image form a pair with separation $2d$ and voltage $2V$, carrying the same charge $Q$. Hence $C_{\rm dot}=Q/V=2C_{\rm pair}(2d)$, or

$$C_{\rm dot}\simeq\varepsilon\left\{\frac{\pi a^2}{d}+2a\left[\ln\frac{8\pi a}{d}-1\right]\right\},\qquad
F_{\rm dot}=\frac{2d}{\pi a}\left[\ln\frac{8\pi a}{d}-1\right].$$

Since $\ln(8\pi a/d)=7.8293-\ln2=7.1362$, the same $a$ and $d$ give $F_{\rm dot}=0.012732\times6.1362=7.8$ percent. Love's equation gives 8.0 percent.

A metal dot on an oxide film over a conducting substrate has air above the film. If the substrate behaves as a metal, the image method of Variation 1 with a film of thickness $2d$ gives 3.5 percent. That this lies near 4.3 percent is a coincidence of two opposing changes: the ground plane raises the fraction and the air lowers it. The remaining values are in the numerical output below.

## Calculated quantities

```
plate radius a = 50.0 um
plate separation d = 1.0 um
relative permittivity (rough, SiO2) = 3.9
d/(pi a) = 0.0063662
16 pi a/d = 2513.27
ln(16 pi a/d) = 7.8293
fringing fraction, Kirchhoff = 4.348 %
  part on inner faces = 0.637 %
  part on outer faces = 3.711 %
fringing fraction, Love equation = 4.408 %
fringing fraction, charged rings = 4.408 %
ideal capacitance = 271.21 fF
fringing capacitance, Kirchhoff = 11.79 fF
total capacitance, Kirchhoff = 283.00 fF
permittivity inferred without fringing = 4.070
d/a = 0.08: Love minus Kirchhoff = 0.6486 %
d/a = 0.04: Love minus Kirchhoff = 0.1995 %
d/a = 0.02: Love minus Kirchhoff = 0.0603 %
d/a = 0.01: Love minus Kirchhoff = 0.0179 %
outer-face field at r=a/2, formula = 0.62281 V/a
outer-face field at r=a/2, Hankel = 0.62260 V/a
outer charge, delta=1e-4 a, integral = 9.2893 eps V a
outer charge, delta=1e-4 a, formula = 9.2898 eps V a
metal thickness t = 0.2 um
thickness term in the bracket = 0.5407
thickness adds = 0.344 % of ideal C
film with air outside: fringing = 1.848 %
film with air outside: lower bound = 1.130 %
dot over ground plane, homogeneous = 8.012 %
dot over ground plane, film and air = 3.486 %
radius error assumed = 0.1 um
radius error changes ideal C by = 0.400 %
electron density (rough, Al) = 1.8e+29 m^-3
Thomas-Fermi screening length = 0.0488 nm
field penetration changes C by = -0.038 %
test bias = 1.0 V
field at test bias = 0.010 MV/cm
breakdown field (rough, SiO2) = 10 MV/cm
```
